# Nuclear stopping does not keep growing with ion energy

An implantation calculation needs the nuclear stopping cross section \(S_n(E)\) at every energy an ion passes through as it slows down. Suppose that for arsenic in silicon the tabulated values stop at 100 keV and the implant is to be done at 10 MeV. How should the table be continued?

From 10 to 100 keV, \(S_n\) rises from 18.96 to 24.22 eV nm², a factor 1.28. Two more decades at that rate would give \(24.22\times1.28^2\approx40\) eV nm². The value calculated below for 10 MeV is 3.0 eV nm². The extrapolation is too large by a factor of about 13, and so is any displacement damage taken in proportion to it. Real damage is not even a fixed fraction of \(S_n\): fast recoils lose part of their energy to electrons, and with the Lindhard partition (Robinson's form, 15 eV threshold) the share left for displacements falls from about 0.65 at 100 keV to about 0.43 at 10 MeV.

## Why growth seems natural

The belief behind the extrapolation is that a faster ion hits harder and so loses more energy to the atoms it meets. Its first half is correct for a head-on collision. At any other fixed impact parameter the transfer eventually falls with energy, as the scattering formulas below imply. Let an ion of mass \(M_1\), speed \(v\) and energy \(E=M_1v^2/2\) meet a free atom of mass \(M_2\) at rest. In the centre-of-mass frame the atom has speed \(u=M_1v/(M_1+M_2)\), and an elastic collision turns its velocity through an angle \(\theta\) without changing that speed. The change of velocity has length \(2u\sin(\theta/2)\), which is the atom's final speed in the laboratory. The transferred energy is therefore

\[
T=\tfrac12M_2\,4u^2\sin^2\tfrac\theta2=\gamma E\sin^2\tfrac\theta2,\qquad
\gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.
\]

The largest transfer, \(\gamma E\), does grow in proportion to energy. But stopping is transfer weighted by the area in which the ion must arrive to produce it, and that area also depends on energy.

## Transfer times area

Take the repulsive potential

\[
V(r)=\frac kr\,\phi(r/a),\quad k=\frac{Z_1Z_2e^2}{4\pi\varepsilon_0},\quad
\phi(x)=\sum_iA_ie^{-c_ix},
\]

with \(\sum_iA_i=1\) and all \(A_i,c_i>0\). The motion is classical and nonrelativistic. Let \(b\) be the impact parameter divided by \(a\), \(E_c=EM_2/(M_1+M_2)\) the centre-of-mass energy, and \(\varepsilon=aE_c/k\) the reduced energy. Then

\[
S_n=\int T\,d\sigma=\pi a^2\gamma E\,Q(\varepsilon),\qquad
Q=\int_0^\infty\sin^2\tfrac\theta2\,d(b^2).
\]

Define \(s=\varepsilon Q\). Since \(E/\varepsilon=k(M_1+M_2)/(aM_2)\),

\[
S_n=\pi a^2\gamma\frac E\varepsilon\,s=\frac{4\pi akM_1}{M_1+M_2}\,s(\varepsilon).
\]

Stopping grows only while the effective area \(Q\) shrinks more slowly than \(1/\varepsilon\). At a maximum, \(d\ln Q/d\ln\varepsilon=-1\).

The angle follows from the conservation laws. With \(x=r/a\), angular momentum gives the angular velocity \(vb/(ax^2)\) for relative motion, and energy gives the radial speed \(v\sqrt{1-\phi/(\varepsilon x)-b^2/x^2}\). Dividing them and adding the equal inward and outward branches,

\[
\theta=\pi-2b\int_{x_0}^\infty\frac{dx}{x^2\sqrt{1-\phi(x)/(\varepsilon x)-b^2/x^2}},
\]

where the root vanishes at the closest approach \(x_0\).

## The low-energy end

At low energy the ion is turned back far out, where the potential is steep. The atom then resembles a hard sphere of radius \(R\) (in units of \(a\)), fixed by \(\phi(R)/R=\varepsilon\). For a hard sphere \(b=R\cos(\theta/2)\), so \(Q=\int_0^{R^2}(1-b^2/R^2)\,d(b^2)=R^2/2\). An exponential tail makes \(R\) grow only logarithmically as \(\varepsilon\) falls, which suggests \(s=\varepsilon Q\to0\).

A bound proves this without the hard-sphere picture. Let \(t=0\) at closest approach and \(\mu\) be the reduced mass. The repulsive force \(F=-V'\) obeys \(rF\ge V\), because \(\phi'\le0\). Hence

\[
\frac12\frac{d^2r^2}{dt^2}=v^2\Bigl(1-\frac V{E_c}\Bigr)+\frac{rF}\mu
\ge v^2\Bigl(1-\frac V{2E_c}\Bigr)\ge\frac{v^2}2 ,
\]

using \(1/\mu=v^2/(2E_c)\) and \(V\le E_c\). Two integrations, with \(x_0\ge b\), give \(x^2\ge b^2+\tau^2/2\), where \(\tau=vt/a\). It follows that \(x\ge b/\sqrt2+|\tau|/2\).

For \(x\ge1\) the force is at most \((k/a^2)De^{-cx}\), with \(c\) the smallest \(c_i\) and \(D=\sum_iA_i(1+c_i)\). The momentum change is \(2\mu v\sin(\theta/2)\) and cannot exceed the time integral of the force, so for \(b\ge1\)

\[
\sin\frac\theta2\le\frac1{4\varepsilon}\int_{-\infty}^{\infty}De^{-cb/\sqrt2-c|\tau|/2}\,d\tau
=\frac D{c\varepsilon}e^{-cb/\sqrt2}.
\]

The right side equals 1 at \(\rho=(\sqrt2/c)\ln[D/(c\varepsilon)]\), which exceeds 1 for small enough \(\varepsilon\). Inside \(\rho\) use \(\sin^2(\theta/2)\le1\), and outside it use the bound:

\[
Q\le\rho^2+\int_\rho^\infty e^{-\sqrt2c(b-\rho)}\,2b\,db
=\rho^2+\frac{\sqrt2\,\rho}c+\frac1{c^2}.
\]

Thus \(Q\) grows no faster than \(\ln^2\varepsilon\), and \(s=\varepsilon Q\to0\).

## The high-energy end

For \(\varepsilon\gg1\), divide the collisions at some \(B\) with \(1/\varepsilon\ll B\ll1\).

**Close collisions, \(b<B\).** At small \(x\), \(\phi/x\approx1/x-\sum_iA_ic_i\). The constant merely shifts the energy by an amount small compared with \(\varepsilon\), so the scattering is Coulombic to leading order. Set \(\phi=1\), \(w=1/x\) and \(\delta=1/(2\varepsilon b)\). Completing the square,

\[
1-\frac w\varepsilon-b^2w^2=1+\delta^2-(bw+\delta)^2 .
\]

With \(q=bw+\delta\),

\[
\theta=\pi-2\int_\delta^{\sqrt{1+\delta^2}}\frac{dq}{\sqrt{1+\delta^2-q^2}}=2\arctan\delta .
\]

Hence \(\sin^2(\theta/2)=\delta^2/(1+\delta^2)=1/(1+4\varepsilon^2b^2)\), and the contribution to \(s\) is

\[
\varepsilon\int_0^{B^2}\frac{d(b^2)}{1+4\varepsilon^2b^2}
=\frac{\ln(1+4\varepsilon^2B^2)}{4\varepsilon}\approx\frac{\ln(2\varepsilon B)}{2\varepsilon}.
\]

Without screening this would diverge as \(B\to\infty\).

**Distant collisions, \(b>B\).** The path is nearly straight, and \(\theta\) is the transverse impulse divided by \(\mu v\). With \(\mu v^2=2E_c\) and \(\int e^{-cx}x^{-1}d\zeta=2K_0(cb)\) along the straight line,

\[
\theta=-\frac1{2\varepsilon}\frac d{db}\sum_i2A_iK_0(c_ib)=\frac{G(b)}\varepsilon,\qquad
G=\sum_iA_ic_iK_1(c_ib).
\]

Since \(\sin^2(\theta/2)\approx\theta^2/4\), the contribution to \(s\) is \((1/2\varepsilon)\int_B^\infty G^2b\,db\).

This integral contains products of \(f=K_0(pb)\) and \(g=K_0(qb)\), where \(p,q\) are any two of the \(c_i\). Bessel's equation reads \((bf')'=p^2bf\). Let \(J=\int_B^\infty bf'g'\,db\) and \(M=\int_B^\infty bfg\,db\). Integration by parts, with \(-Bf'(B)=pBK_1(pB)\to1\), gives

\[
J=K_0(qB)-p^2M .
\]

Exchanging the roles of \(f\) and \(g\) gives \(J=K_0(pB)-q^2M\). Subtracting, and using \(K_0(z)\approx-\ln(z/2)-\gamma_E\) with \(\gamma_E\) Euler's constant, yields \((p^2-q^2)M=\ln(p/q)\). Therefore

\[
J=-\ln B+\ln2-\gamma_E-L_{pq},\qquad
L_{pq}=\frac{p^2\ln p-q^2\ln q}{p^2-q^2},
\]

with the limit \(L_{pp}=\ln p+\tfrac12\). Sum over all pairs with weights \(A_iA_j\), which add to 1, and add the close part. The arbitrary \(B\) cancels:

\[
s\simeq\frac{\ln\varepsilon+C}{2\varepsilon},\qquad
C=2\ln2-\gamma_E-\sum_{ij}A_iA_jL_{c_ic_j}.
\]

In laboratory quantities,

\[
S_n\simeq2\pi k^2\,\frac{M_1}{M_2}\,\frac{\ln\varepsilon+C}E .
\]

So \(s\) is positive and continuous and vanishes at both ends; it must have a maximum. Nothing here proves that there is only one. For three screening functions (ZBL universal, Molière and a single exponential), a numerical scan from \(\varepsilon=10^{-4}\) to \(10^4\) found one each.

## What defeats the harder hit

In the Coulomb region, put \(y=\sin^2(\theta/2)=T/(\gamma E)\). Then \(b^2=(1/y-1)/(4\varepsilon^2)\). The area for transferring more than a given fraction of \(\gamma E\) falls as \(1/E^2\), while the transfer itself rises as \(E\). Their product falls as \(1/E\).

The logarithm comes from the soft collisions. Since \(y\,|d(b^2)|=dy/(4\varepsilon^2y)\), each decade of \(T\) adds

\[
2\varepsilon^2\int y\,|d(b^2)|=\tfrac12\ln10\approx1.151
\]

to \(2\varepsilon s\). At \(\varepsilon=1000\) the full ZBL calculation gives 1.150, 1.150 and 1.148 for the top three decades. Screening then weakens the contributions gradually, to 0.46 in the seventh decade and 0.05 in the ninth. Raising the energy opens more decades, but the common factor \(1/E\) wins.

## Arsenic and boron in silicon

The ZBL universal potential has \(a=(9\pi^2/128)^{1/3}a_0/(Z_1^{0.23}+Z_2^{0.23})\), with \(a_0\) the Bohr radius, and

\[
\begin{aligned}
\phi={}&0.18175\,e^{-3.1998x}+0.50986\,e^{-0.94229x}\\
&+0.28022\,e^{-0.4029x}+0.02817\,e^{-0.20162x}.
\end{aligned}
\]

Its maximum is \(s=0.351\) at \(\varepsilon=0.312\), and \(C=0.275\). I use mass numbers 75, 11 and 28 as masses and a round density of 50 atoms/nm³.

For arsenic, \(\varepsilon=1\) corresponds to 212.6 keV and \(S_n/s=70.08\) eV nm². The peak lies at \(0.312\times212.6\approx66\) keV, where \(S_n=70.08\times0.351\approx24.6\) eV nm². Multiplication by the density gives about 1.23 keV/nm for randomly placed atoms, that is, an amorphous target or a non-channelling direction; an ion channelled along a crystal axis avoids the close collisions and loses less. The rise from 10 to 100 keV in the opening example thus straddles a broad maximum: the value at 100 keV is already slightly past it.

For boron, \(\varepsilon=1\) is 9.84 keV, and the peak is at only 3.1 keV, with \(S_n\approx1.79\) eV nm². Between 100 keV and 10 MeV the largest transfer grows from 81 keV to 8.1 MeV, yet \(S_n\) falls from 0.619 to 0.0180 eV nm², a factor of 34. At 10 MeV, \(\varepsilon=1016\) and \(k=100.8\) eV nm, so the asymptotic law gives

\[
S_n\simeq\frac{2\pi(100.8)^2(11/28)}{10^7}\,(6.92+0.27)\approx0.0180\ \text{eV nm}^2,
\]

in agreement with the full integral. The soft decades here are very soft: the seventh covers transfers of 0.8 to 8 eV, and about 12% of \(S_n\) comes from transfers below 15 eV, too small to displace a bound silicon atom.

The shorter form \(\ln\varepsilon/(2\varepsilon)\) is 6% below the integral at \(\varepsilon=10\) and still 4% below at 1000. At 1000 the deficit is almost entirely due to the omitted \(C\), which fades only relative to a logarithm. At 10 that omission alone would give 11%, but other terms neglected in the asymptotic law cancel nearly half of it. Including \(C\) gives a result 5% high at 10 and 0.9% high at 100. Neither form should be used to locate the peak, which lies below \(\varepsilon=1\).

## Where the result stops

These are statements about nuclear stopping in one model. Electronic stopping is a separate loss, and for arsenic at 10 MeV it is by far the larger one. The peak found here is not the peak of the total. The numbers also depend on the screening function. For arsenic, the Molière potential (Firsov or Lindhard screening length) and the Kr-C potential (Firsov length) put the peak at 41 to 61 keV instead of 66 keV, and give 19.7 to 24.3 eV nm² at 10 keV but 2.9 to 3.05 eV nm² at 10 MeV, so the digits above belong to the ZBL model. The low-energy proof assumes exponential tails.

The limits \(\varepsilon\to0\) and \(\varepsilon\to\infty\) belong to the model. For arsenic, \(\varepsilon=10^{-6}\) means about 0.2 eV, where silicon atoms cannot be treated as free. The picture of one free partner fails well above that: at 10 eV the head-on approach is 0.21 nm, close to the 0.235 nm bond length, and at 100 eV about a tenth of \(S_n\) comes from impact parameters beyond 0.15 nm, where neighbouring atoms act together. At the other end, classical scattering requires the Bohr parameter \(2Z_1Z_2\alpha c/v\), with \(\alpha\) the fine-structure constant, to be large. It is 23 for boron at 10 MeV and falls as \(E^{-1/2}\). The head-on approach there is 14 fm, not far above nuclear dimensions, so from roughly 15 MeV the closest collisions also call for finite nuclei and nuclear forces.

Within those limits, the table should be continued by the screened scattering integral, or at \(\varepsilon\gg1\) by the logarithmic law with its constant. For arsenic at 1 MeV, midway on a logarithmic scale between the end of the table and the implant energy, the integral gives 12.9 eV nm².

## Numbers as computed

```
Recoil energy / ion energy, As on Si: trajectory, integral
  eps= 0.3 b=0.7757: 0.351901, 0.351901
  eps= 0.3 b=2.0990: 0.038965, 0.038965
  eps=10.0 b=0.1333: 0.083330, 0.083330
Screening function: peak eps, peak s, C, 2 eps s - ln eps at eps=1e4
  ZBL universal: 0.312, 0.3506, 0.2746, 0.2736
  Moliere: 0.198, 0.3803, 0.2298, 0.2287
  single exponential: 0.669, 0.2855, 0.3091, 0.3082
Gain of 2 eps s, tenfold screening length: 2.3033 (ln 10 = 2.3026)
ZBL low energy: eps, R/a, area/(R^2/2), s
  1e-03, 9.69, 1.1827, 5.554e-02
  1e-06, 33.47, 1.0823, 6.060e-04
  1e-09, 64.42, 1.0401, 2.158e-06
ZBL slope d ln(area)/d ln(eps):
  eps=0.001: -0.461
  eps=0.3122: -1.000
  eps=1000: -1.860
ZBL high energy: eps, s, (ln eps + C)/(2 eps), ln eps/(2 eps)
  10, 0.122614, 0.128859, 0.115129
  100, 0.024189, 0.024399, 0.023026
  1000, 0.003588, 0.003591, 0.003454
Share of 2 eps s per decade of T/Tmax, eps=1000 (Coulomb: 1.1513)
  1e-1 to 1e-0: 1.1499
  1e-2 to 1e-1: 1.1497
  1e-3 to 1e-2: 1.1478
  1e-4 to 1e-3: 1.1351
  1e-5 to 1e-4: 1.0645
  1e-6 to 1e-5: 0.8291
  1e-7 to 1e-6: 0.4610
  1e-8 to 1e-7: 0.1770
  1e-9 to 1e-8: 0.0482
Silicon target: Z=14, M=28, density 50 atoms/nm^3
As: Z=33, M=75, a=0.01151 nm, k=665.26 eV nm, gamma=0.7918
  E at eps=1: 212.59 keV; S_n/s: 70.076 eV nm^2
  peak: E=66.37 keV, S_n=24.570 eV nm^2, 1228.5 eV/nm
  E (keV), eps, Tmax (keV), S_n (eV nm^2), loss (eV/nm)
  1, 0.004704, 0.7918, 8.382, 419.1
  10, 0.04704, 7.918, 18.96, 947.9
  100, 0.4704, 79.18, 24.22, 1211
  1000, 4.704, 791.8, 12.86, 643
  10000, 47.04, 7918, 3.022, 151.1
B: Z=5, M=11, a=0.01427 nm, k=100.80 eV nm, gamma=0.8100
  E at eps=1: 9.84 keV; S_n/s: 5.099 eV nm^2
  peak: E=3.07 keV, S_n=1.788 eV nm^2, 89.4 eV/nm
  E (keV), eps, Tmax (keV), S_n (eV nm^2), loss (eV/nm)
  1, 0.1016, 0.81, 1.622, 81.12
  10, 1.016, 8.1, 1.585, 79.23
  100, 10.16, 81, 0.6191, 30.96
  1000, 101.6, 810, 0.1218, 6.088
  10000, 1016, 8100, 0.01804, 0.9018
B at 10 MeV: S_n integral 0.01804, law 0.01805 eV nm^2
  head-on approach 14.0 fm, v/c=0.0442, Bohr parameter 23.1
```
